**Biaxial modulus of a cubic (001) film: tensor and lattice tests**

A cubic film with equal in-plane strains e on a (001) substrate and a free surface has elastic energy density M e² and in-plane stress M e, with M = C11 + C12 − 2 C12²/C11. Here C11, C12 and C44 are the cubic stiffness constants, and strains are measured from the unstrained film. The program solves the full stiffness tensor for zero surface traction, for 40 random stable crystals with random in-plane axes, and asserts that energy, stress and normal strain agree with the formulas. It also asserts the compliance form E/(1 − ν), the energies for clamped thickness and for conserved volume, and the separate formula for a (111) film. A diamond lattice with Keating forces gives an independent test: its C11 and C12 come from uniaxial and hydrostatic deformations, and its relaxed film energy at 0.1 % strain agrees with M e². For the example constants C11, C12, C44 = 120, 50, 60 GPa the stiffness tensor gives M = 128.3 GPa on (001) and 172.2 GPa on (111); the lattice is fitted to C11 and C12 only and represents the (001) film alone. At the full misfit of −1.79 % the lattice energy lies 1.8 % below M e², and at half the misfit 0.9 % below, so the relative deviation is of first order in e.

## Verification by program

```python
# Result under test: a cubic (001) film with equal in-plane strains e and a free
# surface has minimum elastic energy density u = M e^2 and in-plane stress M e,
#     M = C11 + C12 - 2 C12^2 / C11,   normal strain = -(2 C12 / C11) e.
# C11, C12, C44: cubic stiffness constants (GPa); strains are tensor components
# measured from the unstrained film. Two independent roads are used: the full
# stiffness tensor with zero surface traction, and a relaxed atomic lattice.
import numpy as np
from scipy.optimize import least_squares
from scipy.constants import elementary_charge


def modulus_001(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


def stiffness_tensor(c11, c12, c44):
    d = np.eye(3)
    cube = np.einsum('im,jm,km,lm->ijkl', d, d, d, d)
    return (c12 * np.einsum('ij,kl->ijkl', d, d)
            + c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
            + (c11 - c12 - 2 * c44) * cube)


def energy_density(tensor, strain):
    return 0.5 * np.einsum('ij,ijkl,kl->', strain, tensor, strain)


def free_surface_film(tensor, axes, e):
    """Rows of axes: two in-plane directions and the normal, in cube axes.
    Solves for the out-of-plane strains that make the surface traction zero."""
    rotated = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes,
                        tensor, optimize=True)
    fixed = np.diag([e, e, 0.0])
    free = np.zeros((3, 3, 3))
    free[0, 2, 2] = 1
    free[1, 0, 2] = free[1, 2, 0] = 1
    free[2, 1, 2] = free[2, 2, 1] = 1
    traction_fixed = np.einsum('ikl,kl->i', rotated[:, 2], fixed)
    traction_free = np.einsum('ikl,mkl->im', rotated[:, 2], free)
    amounts = np.linalg.solve(traction_free, -traction_fixed)
    strain = fixed + np.einsum('m,mij->ij', amounts, free)
    stress = np.einsum('ijkl,kl->ij', rotated, strain)
    return strain, stress, energy_density(rotated, strain)


# --- Formula against the tensor solution, random stable crystals and axes ---
rng = np.random.default_rng(4)
for _ in range(40):
    shear_part, bulk_part, c44_r = rng.uniform(10, 300, 3)
    c11_r = (2 * shear_part + bulk_part) / 3    # C11-C12 and C11+2C12 positive
    c12_r = (bulk_part - shear_part) / 3        # may be negative
    angle = rng.uniform(0, np.pi)
    co, si = np.cos(angle), np.sin(angle)
    turned = np.array([[co, si, 0], [-si, co, 0], [0, 0, 1.0]])
    e_r = rng.choice([-1, 1]) * rng.uniform(0.002, 0.02)
    tensor_r = stiffness_tensor(c11_r, c12_r, c44_r)
    eps, sig, u_r = free_surface_film(tensor_r, turned, e_r)
    m_r = modulus_001(c11_r, c12_r)
    assert m_r > 0
    assert np.isclose(u_r, m_r * e_r**2, rtol=1e-9)
    assert np.allclose([sig[0, 0], sig[1, 1]], m_r * e_r, rtol=1e-9)
    assert np.isclose(eps[2, 2], -2 * c12_r / c11_r * e_r, rtol=1e-8, atol=1e-13)
    assert abs(eps[0, 2]) < 1e-12 and abs(eps[1, 2]) < 1e-12
    # Any other out-of-plane strain must cost energy.
    for _ in range(5):
        push = np.zeros((3, 3))
        push[2, :] = rng.normal(0, 0.01, 3)
        push[:, 2] = push[2, :]
        trial = turned.T @ (eps + push) @ turned
        assert energy_density(tensor_r, trial) > u_r

# --- Worked example: round model parameters ---
C11, C12, C44 = 120.0, 50.0, 60.0              # GPa
a_film, a_sub, thickness = 0.560, 0.550, 10.0  # nm
e = (a_sub - a_film) / a_film
tensor = stiffness_tensor(C11, C12, C44)
strain, stress, u = free_surface_film(tensor, np.eye(3), e)
M = modulus_001(C11, C12)
assert np.isclose(u, M * e**2, rtol=1e-10)
assert np.isclose(M, (C11 - C12) * (C11 + 2 * C12) / C11)

# Slope of the relaxed energy is twice the in-plane stress.
h = 1e-4
slope = (free_surface_film(tensor, np.eye(3), e + h)[2]
         - free_surface_film(tensor, np.eye(3), e - h)[2]) / (2 * h)
assert np.isclose(slope, 2 * stress[0, 0], rtol=1e-7)

# Compliance road: invert the normal-strain block of the stiffness matrix.
block = np.array([[C11, C12, C12], [C12, C11, C12], [C12, C12, C11]])
compliance = np.linalg.inv(block)
young = 1 / compliance[0, 0]
poisson = -compliance[0, 1] / compliance[0, 0]
M_compliance = young / (1 - poisson)
assert np.isclose(M_compliance, M, rtol=1e-10)

# Energies for two wrong choices of the normal strain.
coef_clamped = energy_density(tensor, np.diag([e, e, 0])) / e**2
coef_volume = energy_density(tensor, np.diag([e, e, -2 * e])) / e**2
assert np.isclose(coef_clamped, C11 + C12)
assert np.isclose(coef_volume, 3 * (C11 - C12))
for ezz in (0.0, -2 * e, 0.013):
    square = M * e**2 + 0.5 * C11 * (ezz + 2 * C12 * e / C11)**2
    assert np.isclose(energy_density(tensor, np.diag([e, e, ezz])), square)

# A (111) film has another modulus.
axes_111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], dtype=float)
axes_111 /= np.linalg.norm(axes_111, axis=1)[:, None]
M_111 = free_surface_film(tensor, axes_111, e)[2] / e**2
bulk3 = C11 + 2 * C12
assert np.isclose(M_111, 6 * C44 * bulk3 / (bulk3 + 4 * C44), rtol=1e-10)

# --- Atomic road: diamond lattice with Keating forces, lengths in units of a ---
# alpha: bond-stretching constant, beta: angle constant (N/m; N/m per nm = GPa).
beta = a_film * (C11 - C12) / 4
alpha = a_film * C12 + beta
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
PAIRS = [(i, j) for i in range(4) for j in range(i + 1, 4)]


def lattice_residuals(deformation, shift):
    """Half the sum of squares is the energy per unstrained volume in GPa."""
    r = BONDS @ deformation.T + shift
    dots = r @ r.T
    stretch = np.sqrt(16 * alpha / a_film) * (np.diag(dots) - 3 / 16)
    bend = np.sqrt(32 * beta / a_film) * np.array(
        [dots[i, j] + 1 / 16 for i, j in PAIRS])
    return np.concatenate([stretch, bend])


def lattice_energy(stretches):
    res = lattice_residuals(np.diag(stretches), np.zeros(3))
    return 0.5 * res @ res


def lattice_film(e_plane):
    """Relax normal strain, two shears and the sublattice shift."""
    def residuals(x):
        f = np.diag([1 + e_plane, 1 + e_plane, 1 + x[0]])
        f[0, 2], f[1, 2] = x[1], x[2]
        return lattice_residuals(f, x[3:])
    start = np.array([0.0, 0.002, -0.001, 0.001, 0.002, -0.001])
    fit = least_squares(residuals, start, jac='3-point',
                        xtol=1e-14, ftol=1e-14, gtol=1e-14)
    assert np.max(np.abs(fit.x[1:])) < 1e-7     # shears and shift vanish
    return fit.x[0], fit.cost


s = 1e-3
lat_c11 = (lattice_energy([1 + s, 1, 1]) + lattice_energy([1 - s, 1, 1])) / s**2
lat_hyd = (lattice_energy([1 + s] * 3) + lattice_energy([1 - s] * 3)) / s**2
lat_c12 = (lat_hyd / 3 - lat_c11) / 2
ezz_p, u_p = lattice_film(s)
ezz_m, u_m = lattice_film(-s)
lat_M = (u_p + u_m) / (2 * s**2)        # average removes the odd-order term
lat_ratio = (ezz_p - ezz_m) / (2 * s)
# Remaining differences are of order s^2 = 1e-6.
assert np.isclose(lat_M, modulus_001(lat_c11, lat_c12), rtol=2e-5)
assert np.isclose(lat_ratio, -2 * lat_c12 / lat_c11, rtol=2e-5)

# Finite misfit: the relative error of M e^2 is of first order in e.
ezz_full, u_full = lattice_film(e)
u_half = lattice_film(e / 2)[1]
dev_full = u_full / (M * e**2) - 1
dev_half = u_half / (M * (e / 2)**2) - 1
assert abs(dev_full / dev_half - 2) < 0.05

# --- Derived quantities of the example ---
u_SI = u * 1e9                                   # J/m^3
areal = u_SI * thickness * 1e-9                  # J/m^2
atom_volume = (a_film * 1e-9)**3 / 8             # diamond-type: 8 atoms per cube
per_atom = u_SI * atom_volume / elementary_charge * 1e3

print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"film lattice parameter = {a_film:.3f} nm")
print(f"substrate lattice parameter = {a_sub:.3f} nm")
print(f"unstrained film thickness = {thickness:.0f} nm")
print(f"in-plane strain e = {100 * e:.4f} %")
print(f"ratio normal/in-plane strain = {strain[2, 2] / e:.4f}")
print(f"normal strain = {100 * strain[2, 2]:.4f} %")
print(f"normal lattice parameter = {a_film * (1 + strain[2, 2]):.5f} nm")
print(f"volume change (trace of strain) = {100 * np.trace(strain):.4f} %")
print(f"relaxation term 2 C12^2/C11 = {2 * C12**2 / C11:.3f} GPa")
print(f"biaxial modulus M(001) = {M:.3f} GPa")
print(f"in-plane stress = {stress[0, 0]:.4f} GPa")
print(f"energy density = {u_SI / 1e6:.3f} MJ/m^3")
print(f"energy per unstrained film area = {areal:.4f} J/m^2")
print(f"energy per atom (diamond-type film) = {per_atom:.3f} meV")
print(f"Young modulus along cube axis = {young:.3f} GPa")
print(f"Poisson ratio along cube axes = {poisson:.4f}")
print(f"E/(1-nu) = {M_compliance:.3f} GPa")
print(f"u/e^2, clamped normal strain = {coef_clamped:.3f} GPa")
print(f"u/e^2, volume conserved = {coef_volume:.3f} GPa")
print(f"biaxial modulus M(111) = {M_111:.3f} GPa")
print(f"Keating alpha, beta = {alpha:.2f}, {beta:.2f} N/m")
print(f"lattice C11, C12 = {lat_c11:.3f}, {lat_c12:.3f} GPa")
print(f"lattice film u/e^2 at strain 0.1 % = {lat_M:.3f} GPa")
print(f"lattice strain ratio at 0.1 % = {lat_ratio:.4f}")
print(f"lattice normal strain at full misfit = {100 * ezz_full:.4f} %")
print(f"lattice energy density at full misfit = {u_full * 1e3:.3f} MJ/m^3")
print(f"deviation from M e^2 at full misfit = {100 * dev_full:.3f} %")
print(f"deviation from M e^2 at half misfit = {100 * dev_half:.3f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
C11, C12, C44 = 120, 50, 60 GPa
film lattice parameter = 0.560 nm
substrate lattice parameter = 0.550 nm
unstrained film thickness = 10 nm
in-plane strain e = -1.7857 %
ratio normal/in-plane strain = -0.8333
normal strain = 1.4881 %
normal lattice parameter = 0.56833 nm
volume change (trace of strain) = -2.0833 %
relaxation term 2 C12^2/C11 = 41.667 GPa
biaxial modulus M(001) = 128.333 GPa
in-plane stress = -2.2917 GPa
energy density = 40.923 MJ/m^3
energy per unstrained film area = 0.4092 J/m^2
energy per atom (diamond-type film) = 5.607 meV
Young modulus along cube axis = 90.588 GPa
Poisson ratio along cube axes = 0.2941
E/(1-nu) = 128.333 GPa
u/e^2, clamped normal strain = 170.000 GPa
u/e^2, volume conserved = 210.000 GPa
biaxial modulus M(111) = 172.174 GPa
Keating alpha, beta = 37.80, 9.80 N/m
lattice C11, C12 = 120.000, 50.000 GPa
lattice film u/e^2 at strain 0.1 % = 128.333 GPa
lattice strain ratio at 0.1 % = -0.8333
lattice normal strain at full misfit = 1.4641 %
lattice energy density at full misfit = 40.195 MJ/m^3
deviation from M e^2 at full misfit = -1.778 %
deviation from M e^2 at half misfit = -0.891 %
ALL CHECKS PASSED
```
